# How far does Schwinger's interpolation for pair production deviate?

## Problem

A virtual photon of squared mass $s$ produces a fermion pair of pole mass $m$ and unit charge. Define
$$\beta=\sqrt{1-4r},\qquad r=m^2/s .$$
With one virtual photon, or one real photon of any energy, attached to the pair, the rate is $\Gamma=\Gamma_0[1+\alpha f(\beta)]$, where $\Gamma_0\propto\beta(3-\beta^2)/2$. Radiation from the initial state and vacuum polarization of the primary photon are excluded. Schwinger's interpolation is
$$f_S(\beta)=\frac{\pi}{2\beta}-\frac{3+\beta}{4}\left(\frac{\pi}{2}-\frac{3}{4\pi}\right).$$
Find its maximal deviation from the exact order-$\alpha$ function $f$. Units are $\hbar=c=1$, and $\alpha=e^2/4\pi$.

## A tempting solution

The interpolation has the Coulomb pole $\pi/(2\beta)$ at threshold and the correct value $3/(4\pi)$ at $\beta=1$. It is therefore right at both ends, and the error should be largest halfway. At $\beta=0.5$ the exact function is $1.9943$ and $f_S=1.9760$. The maximal deviation would then be about $0.9\%$ of $f$.

The fault is in the first inference. A matched pole makes the *ratio* $f_S/f$ tend to one, but leaves a constant in the *difference* free. Nor do two matched ends put the maximum in the middle: $f$ falls steeply with $\beta$, so a given difference weighs more at high velocity. The measure of deviation must be stated, and $f$ is needed at all $\beta$.

## The exact function: vertex part

Let $q=p_1+p_2$, with spinors $\bar u_1,v_2$. The order-$\alpha$ correction added to the tree vertex $\gamma^\mu$ is $\gamma^\mu F_1+i\sigma^{\mu\nu}q_\nu F_2/(2m)$, where $i\sigma^{\mu\nu}q_\nu=-\frac12[\gamma^\mu,\slashed q]$. The source is conserved, so spin sums are contracted with $-g_{\mu\nu}$. The Born sum is
$$-{\rm Tr}[(\slashed p_1+m)\gamma^\mu(\slashed p_2-m)\gamma_\mu]=8p_1\!\cdot p_2+16m^2=4(s+2m^2).$$
Replacing the first $\gamma^\mu$ by $i\sigma^{\mu\nu}q_\nu/(2m)=(q^\mu-\gamma^\mu\slashed q)/(2m)$ gives $(8m\,p_1\!\cdot q+16m\,p_2\!\cdot q)/(2m)=6s$, since $p_i\cdot q=s/2$. Interference thus changes the rate by the fraction
$$2\,{\rm Re}F_1+\frac{3\,{\rm Re}F_2}{1+2r}.$$

In Feynman gauge with photon mass $\lambda$, the loop is
$$-ie^2\!\int\!\frac{d^4k}{(2\pi)^4}\frac{\gamma^\alpha(\slashed p_1-\slashed k+m)\gamma^\mu(-\slashed p_2-\slashed k+m)\gamma_\alpha}{(k^2-2p_1k)(k^2+2p_2k)(k^2-\lambda^2)} .$$
Give the denominators Feynman parameters $x,y,z$ and set $k=\ell+xp_1-yp_2$. The combined denominator is $(\ell^2-\Delta)^3$, with $\Delta=m^2(x+y)^2-xys+z\lambda^2$.

At $\ell=0$ the fermion momenta are $A=(1-x)q-zp_2$ and $B=-(1-y)q+zp_1$. The numerator is
$$-2\slashed B\gamma^\mu\slashed A+4m(A+B)^\mu-2m^2\gamma^\mu .$$
Use $\slashed p_2v_2=-mv_2$, $\bar u_1\slashed p_1=m\bar u_1$, $\bar u_1\slashed qv_2=0$ and symmetry in $x\leftrightarrow y$:
$$\slashed B\gamma^\mu\slashed A\to[(1-x)(1-y)s+z^2m^2]\gamma^\mu-mz(1+z)\,i\sigma^{\mu\nu}q_\nu,$$
$$(A+B)^\mu\to z(p_1-p_2)^\mu=z(2m\gamma^\mu-i\sigma^{\mu\nu}q_\nu).$$
The numerator becomes $-2[n_1\gamma^\mu+n_2\,i\sigma^{\mu\nu}q_\nu/(2m)]$, with
$$n_1=(1-x)(1-y)s+(1-4z+z^2)m^2,\qquad n_2=2m^2z(1-z).$$
The $\ell^2$ term gives $-\ln\Delta$ plus a constant independent of $s$. With $\int d^4\ell/(2\pi)^4(\ell^2-\Delta)^{-3}=-i/(32\pi^2\Delta)$,
$$F_1^{\rm loop}=\frac{\alpha}{2\pi}\int\left[-\ln\Delta+\frac{n_1}{\Delta}\right],\qquad F_2=\frac{\alpha}{2\pi}\int\frac{n_2}{\Delta}.$$
Charge normalization requires $F_1(0)=0$, so the value at $s=0$ is subtracted.

Put $x,y=t(1\pm\eta)/2$ and $dx\,dy=\frac t2dt\,d\eta$. Then $\Delta=t^2D+(1-t)\lambda^2$, with $D=s(\eta^2-\beta^2)/4-i0$, and
$$n_1=(s-2m^2)(1-t)+t^2(2m^2-D).$$
For $\lambda\to0$,
$$\int_0^1\!\frac{t(1-t)\,dt}{t^2D+(1-t)\lambda^2}=\frac1D\left[\tfrac12\ln\frac D{\lambda^2}-1\right].$$
At $s=0$, where $D=m^2$, the $n_1$ term gives $\frac52-\ln(m^2/\lambda^2)$. Subtracting it yields
$$F_1=\frac{\alpha}{4\pi}\int_{-1}^1\!d\eta\left\{\tfrac12\ln\frac{m^2}{D}+\frac{(s-2m^2)(\frac12\ln\frac D{\lambda^2}-1)+m^2}{D}+\ln\frac{m^2}{\lambda^2}-3\right\}.$$

Above threshold $D$ changes sign. Since $\ln D/D=\frac12\,d(\ln^2D)/dD$ and ${\rm Re}\ln^2D=\ln^2|D|-\pi^2\theta(-D)$,
$${\rm Re}\frac{\ln D}{D}={\rm PV}\frac{\ln|D|}{D}+\frac{\pi^2}{2}\delta(D),\qquad \int_{-1}^1\delta(D)\,d\eta=\frac4{s\beta}.$$
Let $L=\ln\frac{1+\beta}{1-\beta}$. The integrals over $\eta$ of $\ln|\eta^2-\beta^2|$, $1/(\eta^2-\beta^2)$ and their product are
$$I_0=2[(1-\beta)\ln(1-\beta)+(1+\beta)\ln(1+\beta)-2],\qquad I_1=-L/\beta,$$
$$I_2=\frac1\beta\Big\{\tfrac12[\ln^2(1-\beta)-\ln^2(1+\beta)]-L\ln2\beta+{\rm Re\,Li_2}\tfrac{1+\beta}{2\beta}-{\rm Li_2}\big(-\tfrac{1-\beta}{2\beta}\big)\Big\}.$$
The last follows from partial fractions and the antiderivative $\ln|w|\ln|1-w/c|+{\rm Re\,Li_2}(w/c)$ of $\ln|w|/(w-c)$, with $w=\eta+\beta$, $c=2\beta$. Hence ${\rm Re}F_2=-\alpha rL/(\pi\beta)$. With
$$K=\frac{1+\beta^2}{2\beta}L-1,$$
the vertex correction is $(\alpha/\pi)[V+K\ln(\lambda^2/s)]$, where
$$V=\tfrac12V_1-\frac{3rL}{\beta(1+2r)},$$
$$V_1=\ln4r-\tfrac12I_0+4(1-2r)\left[\tfrac12I_2-(1+\ln2)I_1\right]+4rI_1+\frac{(1-2r)\pi^2}\beta+2\ln r-6.$$

## The exact function: radiation

Let $a=2p_1\!\cdot k$, $b=2p_2\!\cdot k$ and $J^\alpha=2p_1^\alpha/a-2p_2^\alpha/b$. The Dirac equation turns the emission amplitude into $e\,\bar u_1(J^\alpha\gamma^\mu+G^{\alpha\mu})v_2$, with
$$G^{\alpha\mu}=\gamma^\alpha\slashed k\gamma^\mu/a-\gamma^\mu\slashed k\gamma^\alpha/b .$$
Now $s=2m^2+2p_1\!\cdot p_2+a+b$. In the spin and polarization sum:

- the $JJ$ term is $-4J^2(s+2m^2-a-b)$;
- the interference is $-8(\frac1a+\frac1b)(b\,p_1\!\cdot J-a\,p_2\!\cdot J)=-4(a+b)J^2$, because $k\cdot J=0$ and the second bracket equals $abJ^2/2$;
- the $GG$ term is $8(a/b+b/a)$; its mixed part vanishes because $\slashed k\slashed k=0$.

The sum is $8e^2T$, with
$$T=\frac ab+\frac ba+2(s+2m^2)\left[\frac{s-2m^2}{ab}-\frac1a-\frac1b-\frac{m^2}{a^2}-\frac{m^2}{b^2}\right].$$

**Soft photons.** For energy $\omega<\omega_0\ll\sqrt s$ only $J$ matters. The rate fraction is $-e^2\int d^3k\,J^2/[(2\pi)^32\omega]$. With photon velocity $v=|\mathbf k|/\omega$, the angular average of $-\omega^2J^2$ is
$$g(v)=\frac{1+\beta^2}{\beta v}\ln\frac{1+\beta v}{1-\beta v}-\frac{2(1-\beta^2)}{1-\beta^2v^2},\qquad g(1)=2K .$$
Since $k^2dk/\omega^3=v^2dv/(1-v^2)$, subtracting $2K$ in the numerator isolates the logarithm:
$$\frac\alpha\pi\left[2K\ln\frac{2\omega_0}\lambda+H\right],\qquad H=\int_0^1\frac{v^2g(v)-2K}{1-v^2}dv .$$

**Hard photons.** Let $x=2\omega/\sqrt s$ from here on. The phase spaces $s\,d(a/s)\,d(b/s)/(128\pi^3)$ and $\beta/(8\pi)$ give the rate fraction $\alpha T\,d(a/s)\,d(b/s)/[2\pi(1+2r)\beta]$. At fixed $x$, $a/s=\xi$ and $b/s=x-\xi$, with $\xi=x(1+\beta_xc)/2$ and $-1<c<1$. Here $\beta_x=\sqrt{1-4r/(1-x)}$ is the fermion velocity in the pair rest frame. With $L_x=\ln\frac{1+\beta_x}{1-\beta_x}$ and $\xi'=x-\xi$,
$$\int\!\frac{d\xi}{\xi\xi'}=\frac{2L_x}x,\quad\int\!\Big(\frac1\xi+\frac1{\xi'}\Big)d\xi=2L_x,$$
$$\int\!\Big(\frac1{\xi^2}+\frac1{\xi'^2}\Big)d\xi=\frac{2\beta_x(1-x)}{rx},\quad\int\!\Big(\frac\xi{\xi'}+\frac{\xi'}\xi\Big)d\xi=2x(L_x-\beta_x).$$
The photon spectrum is therefore $(\alpha/\pi)h(x)$ for $0<x<\beta^2$, with
$$h=\frac1\beta\left[\frac{x(L_x-\beta_x)}{1+2r}+\frac{2(1-2r)L_x}x-2L_x-\frac{2\beta_x(1-x)}x\right].$$
It behaves as $2K/x$ at small $x$. Adding all parts cancels both $\lambda$ and $\omega_0$:
$$\boxed{\pi f=V+H+2K\ln\beta^2+\int_0^{\beta^2}\left[h(x)-\frac{2K}x\right]dx}$$

## The two ends

**Threshold.** For $\beta\to0$, $K\simeq4\beta^2/3$ and all radiative terms vanish. The vertex integrals tend to $I_0\to-4$, $I_1\to-2$. Inverting the dilogarithm arguments gives $I_2\to\pi^2/(2\beta)-4$. Hence
$$\tfrac12V_1\to\frac{\pi^2}{2\beta}-3,$$
and the $F_2$ term tends to $-1$. Thus
$$f\to\frac\pi{2\beta}-\frac4\pi,\qquad f_S\to\frac\pi{2\beta}-\frac{3\pi}8+\frac9{16\pi},$$
$$f_S-f\to\frac{73}{16\pi}-\frac{3\pi}8=0.2742 .$$
This is the constant missed by the tempting argument. Divided by $f\simeq\pi/(2\beta)$, it still gives a vanishing relative deviation.

**High energy.** Let $\ell=\ln(1/r)\to\infty$. Then $L\to\ell$, $I_0\to4\ln2-4$, $I_1\to-\ell$ and $I_2\to\frac12\ell^2-2\ell\ln2+\pi^2/6$, so
$$V\to\tfrac12\ell^2+\tfrac12\ell-2+\tfrac{2\pi^2}3 .$$
In $H$, the second term of $g$ combines with the $+2$ in $-2K$ to give $2\int_0^1dv/(1-\beta^2v^2)=L/\beta\to\ell$. The rest is $\frac{1+\beta^2}\beta\int_0^1[v\Lambda(v)-L]dv/(1-v^2)$, with $\Lambda=\ln\frac{1+\beta v}{1-\beta v}$. Write $v\Lambda-L=v(\Lambda-L)-(1-v)L$ and integrate the first piece by parts:
$$\int_0^1\!\frac{v\Lambda-L}{1-v^2}dv=\tfrac12\!\int_0^1\!\ln(1-v^2)\frac{2\beta\,dv}{1-\beta^2v^2}-L\ln2\to-\tfrac14\ell^2-\tfrac{\pi^2}6 .$$
So $H\to-\frac12\ell^2+\ell-\pi^2/3$. For hard photons $L_x\to\ell+\ln(1-x)$ and $h\to(x-2+2/x)(L_x-1)$, which gives
$$\int_0^1\left(h-\frac{2K}x\right)dx\to-\tfrac32(\ell-1)+\tfrac54-\tfrac{\pi^2}3 .$$
Since $2K\ln\beta^2\to0$, the powers of $\ell$ and the $\pi^2$ terms cancel and $\pi f\to\frac34$. Here $f_S$ is correct, and both kinds of deviation vanish.

## The comparison

At $\beta=0.8$, $r=0.09$. In units of $\alpha/\pi$ the terms are $9.18112$ from $F_1$ (regulator logarithm removed), $-0.62844$ from $F_2$, $-2.33486$ from $H$, $-1.11764$ from $2K\ln\beta^2$ and $-2.94011$ from hard photons. Their sum is $2.16007$, so $f=2.16007/\pi=0.68757$. The interpolation gives $0.69803$, which is too large by $0.01046$, or $1.52\%$ of $f$. This one point already exceeds the tempting answer.

| $\beta$ | $f$ | $f_S-f$ | $(f_S-f)/f$ |
|---|---|---|---|
| 0.10 | 14.5398 | +0.1358 | +0.93% |
| 0.30 | 4.1268 | +0.0103 | +0.25% |
| 0.50 | 1.9943 | −0.0183 | −0.92% |
| 0.70 | 1.0140 | −0.0022 | −0.22% |
| 0.90 | 0.4296 | +0.0170 | +3.96% |
| 0.99 | 0.2538 | +0.0041 | +1.61% |

The difference changes sign at $\beta=0.336$ and $0.717$. The relative deviation has three stationary values: $+0.98\%$ at $\beta=0.133$, $-1.00\%$ at $0.556$, and the largest,
$$\boxed{\frac{f_S-f}{f}=+4.35\%\quad\text{at}\quad\beta=0.9337,\qquad \sqrt s=2.79\,(2m).}$$
There $f=0.3569$ and $f_S=0.3724$. The search covered $0.001\le\beta\le0.9995$ with refinement of each stationary point; the limits above control the ends.

The midpoint estimate nearly hits the negative extremum, but misses the larger positive one. The last maximum of the difference itself is $0.0170$ at $\beta=0.897$. The relative maximum lies higher because a stationary ratio requires $(f_S-f)'/(f_S-f)=f'/f$. With $f'<0$ and $f_S-f>0$, the difference must already be falling.

If the *absolute* difference is the measure, the answer changes: over the range searched it stays below the threshold limit $0.2742$, which is a supremum approached as $\beta\to0$ and not an attained maximum.

## What the deviation means for the rate

The correction enters multiplied by $\alpha$. At the $4.35\%$ point, replacing $f$ by $f_S$ changes $1+\alpha f$ by only $1.13\times10^{-4}$ of its value. The largest such change is $1.20\times10^{-3}$, at $\beta=0.036$. There $\pi\alpha/(2\beta)=0.32$ is no longer small, so a first-order rate is itself unreliable: repeated Coulomb exchange must be treated before an error of one part in a thousand has meaning.

An average can hide the local error. By the optical theorem, $3s\,{\rm Im}\,\Pi$ is half the spin-summed squared amplitude times phase space, $\frac12e^2\,4(s+2m^2)\,\beta/(8\pi)\,[1+\alpha f]$, so ${\rm Im}\,\Pi=\frac\alpha3\,\frac{\beta(3-\beta^2)}2[1+\alpha f]$. The dispersion relation subtracted at $s=0$ gives the slope $\frac1\pi\int{\rm Im}\,\Pi\,ds/s^2$, and $s=4m^2/(1-\beta^2)$ gives $ds/s^2=\beta\,d\beta/(2m^2)$. The order-$\alpha^2$ slope of the vacuum polarization at $s=0$, in units $(\alpha/\pi)^2/m^2$, is therefore
$$\frac\pi{12}\int_0^1\beta^2(3-\beta^2)f(\beta)\,d\beta .$$
The exact function gives $0.25309$, in numerical agreement with the known coefficient $41/162$. The interpolation gives $0.25394$, which is $0.34\%$ too high: regions of opposite sign partly cancel. The numerical output also compares the boxed formula for $f$ with a separate compact dilogarithm form; the two agree to rounding accuracy at the points tested.

## Calculated quantities

```
fine-structure constant alpha = 0.007297353
Example beta = 0.8, r = 0.0900, L = 2.197225, K = 1.252155
 eta integrals: log -2.527743, pole -2.746531, mixed 2.777682
 2 Re F1 (lam^2=s) = 9.181121 (units alpha/pi)
 F2 term = -0.628443 (units alpha/pi)
 soft H = -2.334860 (units alpha/pi)
 2K ln(beta^2) = -1.117641 (units alpha/pi)
 hard integral = -2.940105 (units alpha/pi)
 sum pi*f = 2.160071
 f exact = 0.687572, f_S = 0.698035
beta, f exact, f_S, f_S - f, relative deviation in percent
 0.01 155.82119 156.07725 +0.25606 +0.164
 0.05 30.20531 30.40023 +0.19492 +0.645
 0.10 14.53977 14.67561 +0.13584 +0.934
 0.20 6.73250 6.78833 +0.05584 +0.829
 0.30 4.12678 4.13704 +0.01026 +0.249
 0.40 2.80683 2.79474 -0.01209 -0.431
 0.50 1.99430 1.97604 -0.01826 -0.916
 0.60 1.43258 1.41914 -0.01345 -0.939
 0.70 1.01403 1.01184 -0.00220 -0.217
 0.80 0.68757 0.69803 +0.01046 +1.522
 0.90 0.42955 0.44657 +0.01702 +3.961
 0.95 0.32442 0.33806 +0.01364 +4.203
 0.99 0.25384 0.25793 +0.00409 +1.610
threshold constant: exact -4/pi = -1.27324, f_S -0.99905
threshold constant from f at beta = 0.005: -1.27350
supremum of |f_S - f| (beta -> 0) = 0.27419
high-energy limit 3/(4 pi) = 0.23873
f_S = f at beta = 0.33583
f_S = f at beta = 0.71688
stationary f_S - f = -0.018265 at beta = 0.4991
stationary f_S - f = +0.017023 at beta = 0.8974
stationary relative deviation = +0.9813 % at beta = 0.1330
stationary relative deviation = -1.0031 % at beta = 0.5557
stationary relative deviation = +4.3496 % at beta = 0.9337
MAXIMAL relative deviation = +4.3496 % at beta = 0.9337
 there sqrt(s)/(2m) = 2.7921, f = 0.35691, f_S = 0.37243
 there relative change of 1+alpha*f = 1.130e-04
largest relative change of 1+alpha*f = 1.196e-03 at beta = 0.0358
 there pi*alpha/(2 beta) = 0.3206
vacuum-polarization slope: exact 0.2530864, 41/162 = 0.2530864
 same slope with f_S = 0.2539448
largest |f - compact form| on test points = 4.3e-14
```
